# Why Spin-Orbit Anisotropy Needs the Magnetic Crystal's k-Point Symmetry

A bit in a magnetic tunnel junction is kept by the energy needed to turn the magnetization of a thin free layer from one direction to another. To compute the electronic part of this anisotropy energy, one sums band energies over the Brillouin zone for two directions and subtracts. The difference is often a fraction of a meV per cell, so dense k-meshes are needed, and it is natural to save work by symmetry. A square layer has eight planar point operations, so one eighth of the zone seems to be enough.

The belief in question is that the point group of the nonmagnetic crystal may be used for this reduction. There are good reasons to hold it. The atoms sit on the same sites whichever way the moment points. The reduction is correct for the nonmagnetic crystal, and also for a collinear ferromagnet without spin-orbit coupling. It can even be correct with spin-orbit coupling for one of the two directions. It is not generally correct for both.

## What symmetry does to k and to the magnetization

Take one atom per cell with five d orbitals, and write

$$H(\mathbf k;\mathbf n)=H_0(\mathbf k)-\frac{\Delta}{2}\,\mathbf n\cdot\boldsymbol\sigma+\frac{\xi}{2}\,\mathbf L\cdot\boldsymbol\sigma .$$

Here $\mathbf n$ is the unit vector along the spin moment, $\Delta$ the exchange splitting, $\xi$ the spin-orbit strength, and $\mathbf L$ is in units of $\hbar$. Potentials are held fixed when $\mathbf n$ turns.

Let $g$ be an operation of the nonmagnetic crystal with matrix $R$, and let $U$ carry out $g$ on orbitals and spin together. The hopping part obeys $UH_0(\mathbf k)U^\dagger=H_0(R\mathbf k)$. Both $\mathbf L$ and $\boldsymbol\sigma$ are axial vectors, so $\mathbf L\cdot\boldsymbol\sigma$ is unchanged, while

$$U(\mathbf n\cdot\boldsymbol\sigma)U^\dagger=(g\mathbf n)\cdot\boldsymbol\sigma,\qquad g\mathbf n=\det(R)\,R\,\mathbf n .$$

Hence $UH(\mathbf k;\mathbf n)U^\dagger=H(R\mathbf k;g\mathbf n)$. Time reversal changes the signs of $\mathbf k$, $\mathbf L$ and $\boldsymbol\sigma$, so it maps $H(\mathbf k;\mathbf n)$ to $H(-\mathbf k;-\mathbf n)$. For the energies,

$$E(\mathbf k;\mathbf n)=E(R\mathbf k;g\mathbf n)=E(-R\mathbf k;-g\mathbf n).$$

The belief needs $E(\mathbf k;\mathbf n)=E(R\mathbf k;\mathbf n)$ for every $g$, with the same $\mathbf n$ on both sides. Symmetry guarantees less: $\mathbf k$ is equivalent to $R\mathbf k$ if $g\mathbf n=\mathbf n$, and to $-R\mathbf k$ if $g\mathbf n=-\mathbf n$.

For $\mathbf n$ along the layer normal $z$, the rotations about $z$ keep $\mathbf n$. A vertical mirror has $\det R=-1$ and $Rz=z$, so it reverses $\mathbf n$. Combined with time reversal it gives $-R$, which acts in the plane as the perpendicular mirror. All eight planar maps survive, and the small wedge is valid.

For $\mathbf n$ along $x$, a quarter turn sends $\mathbf n$ to $\pm y$ and is lost. The four maps $(\pm k_x,\pm k_y)$ remain, so a quarter of the zone is needed. A comparison of spectra at random k-points confirmed these counts, and gave four maps for [110] and two for a generic direction.

Both magnetic ingredients are necessary. If $\xi=0$, a rotation of spin alone turns $\mathbf n$ without changing any energy. If $\Delta=0$, there is no $\mathbf n$ in the Hamiltonian. In either case the full point group may be used.

## Two points that stop being equivalent

The mechanism is simplest when $\Delta$ is much larger than the band width. Within the majority spin $\boldsymbol\sigma$ may then be replaced by $\mathbf n$, and the coupling becomes $(\xi/2)\,\mathbf L\cdot\mathbf n$. For $\mathbf n$ along $x$, use $L_x=-i(y\partial_z-z\partial_y)$:

$$L_x(xy)=i\,xz,\qquad L_x(xz)=-i\,xy .$$

On the lines $k_x=0$ and $k_y=0$, mirror symmetry prevents $H_0$ from mixing $xy$ or $xz$ with each other or with other d orbitals. They therefore form a closed pair,

$$\begin{pmatrix}\varepsilon_{xy}&-i\xi/2\\ i\xi/2&\varepsilon_{xz}\end{pmatrix}.$$

Its characteristic equation is $(\varepsilon_{xy}-E)(\varepsilon_{xz}-E)=\xi^2/4$. For $\varepsilon_{xy}>\varepsilon_{xz}$, the mainly-$xy$ level is the upper root,

$$E=\frac{\varepsilon_{xy}+\varepsilon_{xz}}2+\sqrt{\left(\frac{\varepsilon_{xy}-\varepsilon_{xz}}2\right)^2+\frac{\xi^2}{4}}\;\approx\;\varepsilon_{xy}+\frac{\xi^2}{4(\varepsilon_{xy}-\varepsilon_{xz})},$$

where the last form requires $\xi\ll\varepsilon_{xy}-\varepsilon_{xz}$.

The orbital energies follow from the hopping. Let $c_x=\cos k_xa$ and $c_y=\cos k_ya$, with $V$ for first and $V'$ for second neighbours. Along either axis $xy$ forms π bonds. The orbital $xz$ forms π bonds along $x$ and δ bonds along $y$. Along a diagonal, $xy$ is three quarters σ and one quarter δ, while $xz$ is half π and half δ. The four diagonal neighbours contribute the phase sum $4c_xc_y$. Thus, on the axes,

$$\varepsilon_{xy}=2V_\pi(c_x+c_y)+(3V'_\sigma+V'_\delta)c_xc_y,$$

$$\varepsilon_{xz}=2V_\pi c_x+2V_\delta c_y+2(V'_\pi+V'_\delta)c_xc_y .$$

Exchanging $k_x$ and $k_y$ leaves $\varepsilon_{xy}$ alone but changes $\varepsilon_{xz}$. Take $V_{\sigma,\pi,\delta}=(-0.6,\,0.4,\,-0.1)$ eV, $V'_{\sigma,\pi,\delta}=(-0.1061,\,0.0707,\,-0.0177)$ eV and $\xi=0.06$ eV. At $\mathbf ka=(\pi/3,0)$ we have $c_x=1/2$, $c_y=1$, and

$$\varepsilon_{xy}=1.200-0.168=1.032\ \text{eV},\qquad \varepsilon_{xz}=0.400-0.200+0.053=0.253\ \text{eV}.$$

At $(0,\pi/3)$, $\varepsilon_{xy}$ is the same, but $\varepsilon_{xz}=0.800-0.100+0.053=0.753$ eV. Since $\xi^2/4=900$ meV², the approximate shifts are $900/779=1.16$ meV and $900/279=3.23$ meV. The square root gives 1.15 and 3.19 meV. One point cannot stand for the other. The mainly-$xz$ level moves down by the same amount, so the band energy feels these shifts only where the two levels are unequally filled.

## What a wedge sum really computes

Let $\Omega_{\mathbf k}(\mathbf n)=-k_BT\sum_j\ln[1+e^{(\mu-E_j)/k_BT}]$ be the grand-potential contribution of one k-point, and let $\Omega_W(\mathbf n)$ be its sum over the small wedge $W$ with full-group weights $w_{\mathbf k}$. At fixed $\mu$, the full-zone average is

$$\Omega(\mathbf n)=\sum_{\mathbf k\in W}w_{\mathbf k}\frac1{|G|}\sum_g\Omega_{R\mathbf k}(\mathbf n).$$

The covariance relation gives $\Omega_{R\mathbf k}(\mathbf n)=\Omega_{\mathbf k}(g^{-1}\mathbf n)$. As $g$ runs through the group, so does $g^{-1}$, and therefore

$$\Omega(\mathbf n)=\frac1{|G|}\sum_g\Omega_W(g\mathbf n).$$

The true energy is an average of wedge energies over all symmetry-related magnetization directions. The mistaken procedure keeps one term of this average.

With inversion symmetry, $\mathbf n$ and $-\mathbf n$ give the same energy at each $\mathbf k$, so for $\mathbf n=x$ the average has two distinct terms:

$$\Omega(x)=\tfrac12[\Omega_W(x)+\Omega_W(y)],\qquad \Omega_W(x)-\Omega(x)=\tfrac12[\Omega_W(x)-\Omega_W(y)].$$

The error is half of a false energy difference between [100] and [010]. Choosing the wedge on the other side of the diagonal $k_x=k_y$ exchanges $x$ and $y$ and reverses its sign. The neighbour across an axis is reached by an allowed map and has the same error.

Its order in $\xi$ explains why it matters. Turn the spin axes so that exchange lies along a fixed axis; the direction then enters through the spin-orbit term, once for each power of $\xi$. Order $\xi^p$ can thus contain angular harmonics of $\mathbf n$ up to degree $p$, and inversion symmetry leaves even degrees. The first direction-dependent term is $\xi^2\,\mathbf n\cdot A(\mathbf k)\cdot\mathbf n$, with $A$ a symmetric matrix. Summed over the full zone, fourfold symmetry forces $A_{xx}=A_{yy}$ and $A_{xy}=0$, leaving the uniaxial difference between $x$ and $z$. Summed over a wedge, $A_{xx}\ne A_{yy}$ in general. The error is then of the same order, $\xi^2$, as the quantity sought.

The true difference between [110] and [100] needs a harmonic of degree four and starts at $\xi^4$. Halving $\xi$ from 0.01 to 0.005 eV, with a smearing of 0.1 eV, gave powers of 1.995 for the false splitting and 3.993 for the true one. In a cubic crystal the degree-two term cancels in the full sum, so there a $\xi^2$ error can compete with a $\xi^4$ anisotropy.

## The size of the error

Now use the full model with $\Delta=2$ eV, seven d electrons, lattice constant 0.28 nm and 300 K. These are rough round values for a 3d metal, not fitted to any material; the hoppings are closer to those of bulk iron bonds (about 0.25 nm) than to a 0.28 nm spacing. The band width is about 4 eV, so the large-exchange limit used above does not hold here and spin-flip terms also contribute. Define $K=\Omega(x)-\Omega(z)$, so that positive $K$ favours perpendicular magnetization. The chemical potential is held at 0.7956 eV, which gives seven electrons for $\mathbf n=z$. In meV per cell:

| Mesh | Full zone | Quarter zone | Wedge A | Wedge B |
|---|---|---|---|---|
| 40 × 40 | −0.092 | −0.092 | 1.066 | −1.251 |
| 80 × 80 | −0.109 | −0.109 | 1.057 | −1.274 |
| 160 × 160 | −0.108 | −0.108 | 1.057 | −1.274 |

Wedge A has $k_x\ge k_y\ge0$, and wedge B has $k_y\ge k_x\ge0$. Wedge A predicts the wrong easy axis. Its error is $1.057-(-0.108)=1.17$ meV, about eleven times the magnitude of the true $K$. The ratio is large partly because the true $K$ is small here. Refining the mesh does not help: each wedge converges to a wrong value, so convergence is no evidence of correctness.

On the 80 × 80 mesh, wedge A also gives a false [100]–[010] splitting of 2.33 meV, half of which is the error just found. The true value is zero by symmetry. Dividing by the cell area turns the results for the full zone, wedge A and wedge B into −0.22, 2.16 and −2.60 mJ/m².

A calculation at fixed electron number $N$ shifts the true $K$ by about a quarter of its size, which is still small beside the wedge error. For $\mathbf n=x$, the derivative of $\Omega_x(\mu')+\mu'N$ is $N-N_x(\mu')$, where $N_x(\mu')$ is the electron number. Integrating from the common $\mu$ to the new chemical potential $\mu_x$ gives

$$K_N-K=\int_\mu^{\mu_x}[N-N_x(\mu')]\,d\mu' .$$

At fixed $\mu$, turning to $x$ adds 0.01005 electrons; restoring the number lowers $\mu$ by 5.86 meV. If the integrand is nearly linear, the integral is the triangle $\tfrac12(0.01005)(5.86)=0.0294$ meV. The computed difference is 0.0295 meV, giving $K_N=-0.079$ meV. Wedge A gives 1.073 meV at fixed number, so the choice of ensemble does not rescue it.

## A surface without inversion symmetry

An interface can add the Rashba term $\alpha(\sin k_ya\,\sigma_x-\sin k_xa\,\sigma_y)$. For $\mathbf n=x$ just two planar maps remain, the identity and $k_x\to-k_x$. The energy at one k-point now has a part linear in $\alpha$, namely $\alpha(\sin k_ya\,\langle\sigma_x\rangle_{\mathbf k}-\sin k_xa\,\langle\sigma_y\rangle_{\mathbf k})$, with the spin averages taken at $\alpha=0$. The second term is small, because $\langle\sigma_y\rangle_{\mathbf k}$ vanishes for $\mathbf n=x$ when $\xi=0$. The first term cancels between $k_y$ and $-k_y$ in the full zone, but has one sign throughout wedge A.

Its size can be estimated by giving every k-point the average spin moment, 2.887 Bohr magnetons. With $u=k_ya$, the mean of $\sin u$ over the wedge is

$$\frac{2}{\pi^2}\int_0^\pi(\pi-u)\sin u\,du=\frac2\pi .$$

For $\alpha=0.05$ eV the false energy is about $0.05\times2.887\times0.637=0.092$ eV. The computed wedge result is 95 meV per cell, against a true $K_N$ of 0.43 meV.

## Reading the numbers beside a real free layer

Interfaces between cobalt-iron-boron and magnesium oxide have perpendicular anisotropy of very roughly 1 mJ/m². The false 2.16 mJ/m² of wedge A therefore does not look absurd, whereas the correct model value has the opposite sign to the real case. The model is a symmetric, free-standing monolayer; real free layers are thicker, have s and p electrons, and touch an oxide. Its moment is also larger than the rough 2 Bohr magnetons per atom typical of iron-rich alloys. In the model, an oxide contact can matter more than the dipolar interaction or a change of electronic temperature. Part of its influence is imitated by an assumed shift of the $z^2$ orbital, and the result depends strongly on the size and sign of that shift: raising the orbital by 0.3 eV changes $K_N$ from −0.08 to 1.06 meV per cell, and wedge A then gives 1.93 meV. The dipolar interaction adds −0.14 meV, and electronic occupation at 400 K changes $K_N$ to −0.06 meV. Self-consistency and thermal spin fluctuations are not included. The model's sign of $K$ is thus no prediction for a device, but the symmetry argument does not depend on these values.

## Which reduction is safe

For each direction, use the k-maps that keep $\mathbf n$, together with the time-reversed maps for operations that reverse it. If one k-list must serve several directions, keep the maps allowed for all of them. For $x$ and $z$ in the inversion-symmetric square layer, this means a quarter of the zone.

A useful alarm is to compute [100] and [010] with the same k-list: in a fourfold crystal their energies must agree. A disagreement that survives mesh refinement points to an invalid reduction or another broken symmetry in the calculation. Agreement alone does not prove that every other direction is treated correctly. The numerical output below gives the computed values used here.

## Calculated quantities

```
lattice constant 0.28 nm; exchange 2.0 eV; spin-orbit 0.06 eV
hoppings sigma,pi,delta 1st neighbours (eV): [-0.6  0.4 -0.1]
hoppings sigma,pi,delta 2nd neighbours (eV): [-0.1061  0.0707 -0.0177]
d electrons 7; kT at 300 K 25.85 meV; mu 0.7956 eV
spin moment 2.887 Bohr magnetons per cell
allowed planar k-maps of 8, n [001]: with inversion 8, polar 8
allowed planar k-maps of 8, n [100]: with inversion 4, polar 2
allowed planar k-maps of 8, n [110]: with inversion 4, polar 2
allowed planar k-maps of 8, n generic: with inversion 2, polar 1
largest level mismatch k vs rotated k, n=[100]: 29.25 meV
ka=(pi/3,0): e_xy 1.0321 eV, e_xz 0.2530 eV, xy shift 1.154 meV (large exchange)
ka=(0,pi/3): e_xy 1.0321 eV, e_xz 0.7530 eV, xy shift 3.189 meV (large exchange)
Omega_k(pi/3,0)-Omega_k(0,pi/3), n=x, full model: 1.549 meV
mesh 40x40 K (meV/cell): full -0.0924, quarter -0.0924, wedge A 1.0658, wedge B -1.2506
mesh 80x80 K (meV/cell): full -0.1086, quarter -0.1086, wedge A 1.0566, wedge B -1.2739
mesh 160x160 K (meV/cell): full -0.1084, quarter -0.1084, wedge A 1.0573, wedge B -1.2741
wedge A error, mesh 160: 1.1657 meV/cell
wedge A error / true K: -10.755
K full, mesh 160: -0.2215 mJ/m^2
K wedgeA, mesh 160: 2.1608 mJ/m^2
K wedgeB, mesh 160: -2.6038 mJ/m^2
false [100]-[010] splitting, wedge A, mesh 80: 2.3305 meV/cell
true [110]-[100] difference, full, mesh 80: -16.347 ueV/cell
smearing in power test 0.1 eV; spin-orbit 0.01 and 0.005 eV
power of xi: false splitting 1.995, true fourfold 3.993
K at fixed electron number: full -0.0789, wedge A 1.0727 meV/cell
fixed-number K minus fixed-mu K, full: 0.0295 meV/cell
turning n from z to x at fixed mu: electron change 0.01005 per cell
turning n from z to x at fixed number: mu shift -5.858 meV
neglected: dipolar part of K -0.1380 meV/cell
neglected: K with 400 K occupation -0.0616 meV/cell
neglected: z^2 shift 0.3 eV gives K full 1.0578, wedge A 1.9340 meV/cell
neglected: Rashba 0.05 eV gives K full 0.4337, wedge A 95.3261 meV/cell
```
